Choosing record length and basis size for filter diagonalization of dipole signals

**One line, two samples**

Suppose a kicked molecule has one bright excitation. Its dipole, recorded at multiples n of a sampling step τ, is s_n = A sin(nθ), with θ = ωτ between 0 and π. Two samples suffice, because sin 2θ = 2 sin θ cos θ:

s₂/(2s₁) = cos θ, so ω = arccos[s₂/(2s₁)]/τ and A = s₁/sin θ.

No full period is needed: the form of the signal replaces the missing time. The price appears when the samples carry errors ε₁ and ε₂. To first order,

δ(cos θ) = ε₂/(2s₁) − s₂ε₁/(2s₁²) = (ε₂ − 2 cos θ ε₁)/(2A sin θ).

Since δ(cos θ) = −τ sin θ δω,

δω = −(ε₂ − 2 cos θ ε₁)/(2Aτ sin²θ).

For independent errors of standard deviation σ, the spread of ω is σ√(1 + 4cos²θ)/(2Aτ sin²θ). At small θ this becomes √5 σ/(2Aω²τ³), so halving the step at two samples multiplies the error by eight. A short record is enough without noise and fragile with it.

Filter diagonalization extends this to K lines. The settings concerned are the sampling step τ, the number of samples N, the number M of basis functions, the rank cutoff and the frequency window.

**What the signal must look like**

Units are Rydberg atomic units: ħ = 1, electron mass 1/2, energies in Ry, lengths in bohr, times in ħ/Ry. "Dipole" here means the summed electron position, without the charge.

Take one real, doubly occupied Kohn–Sham orbital φ₀, real empty orbitals φ_a at gaps D_a, and an adiabatic, local potential whose response is δv = f δn. A kick multiplies φ₀ by exp(iκx). Apart from the ground-state phase, write φ = φ₀ + Σ_a c_a φ_a with c_a = p_a + iq_a. A component along φ₀ changes only the phase at first order and drops out. The density change is δn = 4φ₀ Σ_a p_a φ_a: a factor 2 from occupation and 2 from the square. With C_ab = ∫ φ₀φ_a f φ₀φ_b, the linearized equation is

i dc_a/dt = D_a c_a + 4 Σ_b C_ab p_b.

Its imaginary and real parts give

dp/dt = Dq,  dq/dt = −(D + 4C)p.

Hence d²p/dt² = −D(D + 4C)p. Setting p = √D y and multiplying by D^(−1/2) makes the matrix symmetric:

d²y/dt² = −Ωy,  Ω = D² + 4√D C √D.

A stable ground state has positive Ω, with eigenvalues ω_k² and unit eigenvectors Z_k. The kick gives p(0) = 0 and q(0) = κx, where x_a = ⟨φ_a|x|φ₀⟩. Thus dy/dt = κ√D x at t = 0, and

y(t) = κ Σ_k Z_k (Z_k·√D x) sin(ω_k t)/ω_k.

The dipole change is 4 Σ_a x_a p_a = 4x·√D y. Divided by κ it becomes

s_n = Σ_k A_k sin(nω_kτ),  A_k = 4(Z_k·√D x)²/ω_k ≥ 0.  (1)

Lines with A_k = 0 are dark and cannot be recovered. The sign A_k ≥ 0 holds for the dipole along the kick direction; for a transverse component the square becomes a product of two different projections and can be negative. For other systems, form (1) with positive A_k is the assumption to check.

It pays to run kicks +κ and −κ and use [d_κ − d_−κ]/(2κ). Even powers of κ in the dipole cancel, leaving a relative error of order κ². For a real, time-reversal-invariant Hamiltonian, φ_κ(−t) is the complex conjugate of φ_−κ(t), so this combination is also odd in time. Therefore s₀ = 0 and s_−n = −s_n are known without further propagation.

This knowledge enters the sample count. If each line also has an unknown phase and damping, there are 4K real unknowns, and 2K real samples cannot fix them. The matrices below then do not apply. A damping factor multiplied onto the record to broaden a Fourier spectrum must be removed first.

**From samples to an eigenproblem**

Let θ_k = ω_kτ be distinct and lie between 0 and π. Define x_k = cos θ_k (from here on x denotes a cosine) and w_k = A_k sin θ_k > 0. Because sin[(p+1)θ] − sin[(p−1)θ] = 2 sin θ cos(pθ),

m_p = (s_{p+1} − s_{p−1})/2 = Σ_k w_k cos(pθ_k).

The product rule for cosines turns these numbers into a matrix, with indices i, j = 0, …, M−1:

(U0)_ij = (m_{i+j} + m_{|i−j|})/2 = Σ_k w_k cos(iθ_k) cos(jθ_k).

One more factor cos θ_k replaces m_p by m′_p = (m_{p+1} + m_{|p−1|})/2. The same construction then gives

(U1)_ij = (m′_{i+j} + m′_{|i−j|})/2 = Σ_k w_k x_k cos(iθ_k) cos(jθ_k).

The largest index of m′ is 2M−2. It needs m_{2M−1}, which needs s_{2M}. So M basis functions use N = 2M samples.

Let G_ki = √w_k cos(iθ_k), and let X be diagonal with entries x_k. Then U0 = GᵀG and U1 = GᵀXG. For M = K, G is invertible: cos(iθ) is a polynomial of degree i in cos θ, and a nonzero polynomial of degree at most K−1 cannot vanish at K distinct points. Solve

U1 b = x U0 b,  bᵀU0b = 1.  (2)

With g = Gb this reads Gᵀ(X − x)g = 0, hence Xg = xg. The eigenvalues are the x_k, and g is the unit vector e_k up to sign. The strength follows from the first column of U0:

bᵀU0e₀ = gᵀGe₀ = ±√w_k, so A_k = (bᵀU0e₀)²/sin θ_k.

Thus 2K noiseless samples determine K lines once K is known. For K = 1, (2) reduces to s₂/2 = x s₁, the opening formula.

Fewer samples do not fix all K lines exactly. The recovery is a smooth function of the data, since its eigenvalues are simple, and applied to the signal of a spectrum it returns that spectrum. By the chain rule, the 2K × 2K matrix of derivatives of samples with respect to frequencies and strengths has a left inverse; being square, it is invertible. By the inverse function theorem, a small change of s_2K alone therefore belongs to another nearby spectrum of K positive lines. Both spectra share the first 2K−1 samples.

**Six samples of a Kohn–Sham model**

The example has four sites and two electrons. Site energies are 0, 0.4, 0.7 and 1.0 Ry at positions 0, 2, −3 and 4 bohr. The first site is coupled to each of the others by −0.2 Ry. The interaction potential on a site is 0.2 Ry times half its electron number. One occupied and three empty orbitals give three lines. The kick is 2×10⁻⁵ per bohr and τ = 2 ħ/Ry, so frequencies must lie below π/τ = 1.571 Ry. Six samples last 12 ħ/Ry, or 0.58 fs.

Nonlinear propagation gives, in bohr²,

s₁ … s₆ = 5.27787, 0.49468, −1.87758, −1.27757, −1.32462, 1.20815.

The first moments are m₀ = s₁ = 5.27787, m₁ = s₂/2 = 0.24734 and m₂ = (−1.87758 − 5.27787)/2 = −3.57773. Likewise m₃ = −0.88613, m₄ = 0.27648 and m₅ = 1.24286. The matrices, row by row, are

U0 = [5.2779, 0.2473, −3.5777; 0.2473, 0.8501, −0.3194; −3.5777, −0.3194, 2.7772]

U1 = [0.2473, 0.8501, −0.3194; 0.8501, −0.0360, −0.4003; −0.3194, −0.4003, 0.2129].

For instance, the last element of U0 is (m₄ + m₀)/2 = 5.55435/2. The eigenvalues of (2) are 0.4378, −0.0687 and −0.5953. Their product, 0.0179, agrees with det U1/det U0 = 0.0257/1.436. Taking arccos and dividing by τ gives

ω = 0.55884, 0.81976, 1.10419 Ry (7.603, 11.153, 15.023 eV).

The strengths are 2.615, 1.828 and 1.373 bohr². Diagonalizing Ω independently gives the same frequencies within 2.6×10⁻⁹ Ry. Over 40 samples the propagated signal differs from the linear-response one by about 10⁻⁸ bohr² (1.1×10⁻⁸ in this run). The κ² nonlinearity sets this size: scaled down from larger kicks it is 1.4×10⁻⁸ bohr² over 40 samples and 6×10⁻⁹ bohr² over the first six. Integration error affects the second digit.

The magnitude of the sine transform of the same six samples peaks at 0.183, 0.625, 1.113 and 1.448 Ry. The middle line is 0.195 Ry from the nearest peak, and the peaks at 0.183 and 1.448 Ry are negative side lobes, so only two positive peaks stand for three lines.

Now keep five samples and change the sixth from 1.208 to 1.374 bohr². The recovered lines become 0.554, 0.800 and 1.095 Ry, with strengths 2.491, 1.852 and 1.472 bohr². This is an equally admissible spectrum for the first five samples.

**Finding the number of lines**

For M > K, U0 still equals GᵀG but has rank K. Equation (2) is then solved within the K-dimensional range of U0, where G maps one-to-one onto the K lines, so the preceding argument holds. Seeing the rank stop at K requires at least M = K+1, and that U0 needs s_{2K+1}. Exactly 2K samples fix the lines but do not confirm their number.

In the example with M = 6, the leading eigenvalues of U0 are 8.73, 4.73, 2.92 and 6×10⁻⁹ bohr². The drop after the third identifies three lines at the accuracy of this signal.

Noise fills the empty directions. Each element of U0 is one quarter of a signed sum of four samples. If no sample error exceeds ε_max, no element changes by more than ε_max, and no eigenvalue by more than Mε_max. An eigenvalue above Mε_max therefore cannot come from noise alone. An isolated line in a long record contributes about w_kM/2, because the sum of cos²(iθ_k) over i is about M/2. Lines with w_k comparable to the noise can be lost at the cutoff.

An eigenvalue below −Mε_max shows that the record does not have form (1) with positive strengths and all θ_k between 0 and π. A phase offset can cause this, and so can too large a τ. A line with π < ωτ < 2π appears at 2π − ωτ with reversed sign, since sin(nθ) = −sin[n(2π − θ)]. Its weight is negative. If M is at least the number of lines and no two lines coincide after folding, U0 then has a negative eigenvalue. The absence of a negative eigenvalue does not prove that τ is safe: lines between 2π and 3π fold back with positive sign.

**What the frequency window does**

With many lines, a program replaces the M cosines by a few combinations concentrated in a window. If the columns of F hold their coefficients, the small matrices are FᵀU0F and FᵀU1F. In the space of lines this is the Rayleigh–Ritz method for the diagonal matrix X, with trial vectors GF.

It comes with an error bound. Let b be a normalized window solution written out in the M cosines. Then g = Gb has unit length and x = gᵀXg. Let U2 be built like U1 but with cos²θ_k; it needs s_{2M+1}. Then

r² = bᵀU2b − x² = Σ_k g_k²(x_k − x)² ≥ min_k (x_k − x)².

Some true x_k lies within r of the computed x. This holds for noiseless data of form (1). It does not detect a propagator that only shifts the frequencies and leaves the lines undamped, because the shifted signal still has that form.

A count gives a practical estimate of what the window can hold. M cosines over the interval π provide about MΔθ/π independent functions well concentrated in a window Δθ. With ρ lines per Ry, Δθ contains ρΔθ/τ lines. Having at least one such function per line asks for M ≥ πρ/τ and

duration Nτ ≥ 2πρ.

This is not a strict limit: without noise, 2K samples fix all K lines even where they are locally dense. The estimate also neglects the window edges, and a smooth filter needs more. The window saves matrix size, not propagation time.

A synthetic spectrum of 40 lines, spread nearly evenly over 0 to π Ry with τ = 1 ħ/Ry, illustrates both cases. The full basis recovers all 40 from 80 samples within 2.2×10⁻¹³ Ry. A window from 1.2 to 1.6 Ry used 401 samples and 11 filters with a Gaussian taper, of which eight directions survived the cutoff. The three lines between 1.28 and 1.52 Ry came out to rounding accuracy. The outermost solutions, at 1.134 and 1.700 Ry, had residuals of 5×10⁻⁶ and 8×10⁻⁵ in cos θ, against about 10⁻⁸ for the inner lines. The residual is a cautious bound: for an isolated line, the Rayleigh–Ritz error in x is at most about r² divided by the distance to the nearest other true x_k. For the inner lines, with r near 10⁻⁸ and distances of at least 0.059, this is of order 10⁻¹⁴ at most. Results near the edges are best taken from an overlapping window.

**How noise enters**

Let primes denote perturbed quantities. The computed pair satisfies b′ᵀ(U1′ − x′U0′)b′ = 0, also when it is solved within the K leading directions of U0′. For M > K this restriction is needed: without it, directions that hold only noise can enter b′ by an amount that does not shrink with the noise, and the expansion below fails. Put b′ = b + δb and x′ = x_k + δx. The first-order terms in δb vanish because (U1 − x_kU0)b = 0 in the full basis. With bᵀU0b = 1,

δx = bᵀ(δU1 − x_kδU0)b.  (3)

To express this through the samples, define q_k(θ) = √w_k Σ_i b_i cos(iθ). Since Gb = e_k up to sign, q_k is ±1 at line k and zero at the others; its sign will not matter. Expand

(cos θ − x_k) q_k(θ)² sin θ = Σ_n c_n sin(nθ),  n = 1, …, 2M.

The matrices are linear in the samples, and each sin(nθ) stands for s_n. Replacing it by the error ε_n turns (3) into δx = Σ_n c_nε_n/w_k. Dividing by −τ sin θ_k gives

δω_k = −Σ_n c_nε_n/(A_kτ sin²θ_k).  (4)

For independent errors, the standard deviation is σ√(Σc_n²)/(A_kτ sin²θ_k). For K = 1, q = 1 gives c₁ = −cos θ₁ and c₂ = 1/2, as at the start.

At M = K the samples and unknowns are equal in number. Equation (4) must then equal the corresponding rows of the inverse derivative matrix, which a numerical test confirms for the three-line model. To first order, every inversion that reproduces all 2K samples with K lines has this sensitivity. Changing the algebra cannot cure it; more data or prior knowledge can.

**Close lines**

At M = K, q_k is the Lagrange polynomial

q_k = Π_{l≠k} (cos θ − x_l)/(x_k − x_l).

If L lines cluster at mutual spacings proportional to δ, L−1 denominators shrink as δ. Equation (4) contains q_k², so the frequency error grows as δ^(−2(L−1)), while the error relative to the spacing grows as δ^(−(2L−1)). The computed exponents for the frequency error are −2.00 for a pair and −4.00 for a triplet.

For a pair with A = 1 bohr² and τ = 1 ħ/Ry, centred at 1.2 Ry, four samples give a geometric-mean gain of 82.9 Ry per bohr² at spacing 0.10 Ry. The predicted error reaches the spacing at σ = 0.10/82.9 = 1.2×10⁻³ bohr². At half the spacing this noise level falls eightfold, to 1.5×10⁻⁴ bohr². The first-order formula has lost its validity there, so these values mark the scale of failure; reliable work needs much less noise.

**Long records**

Suppose the lines are separated by much more than 1/M in θ and lie away from 0 and π. The cosine vectors of different lines are then nearly orthogonal, with squared length M/2. The solution in the range of U0 has q_k(θ) ≈ sin(Mφ)/(Mφ), where φ = θ − θ_k. Near the line, cos θ − x_k ≈ −φ sin θ_k. Orthogonality of the sines gives, with u = Mφ,

Σc_n² ≈ (2/π) sin⁴θ_k M⁻³ ∫ (sin⁴u/u²) du.

Since sin⁴u = sin²u − sin²(2u)/4 and ∫ sin²(au)/u² du = aπ over the real line for a > 0, the integral is π − π/2 = π/2. Therefore Σc_n² ≈ sin⁴θ_k/M³, and with N = 2M

std(ω_k) ≈ √8 σ/(A_kτN^(3/2)).

The Cramér–Rao bound limits unbiased estimates; here the noise is Gaussian. The derivative of s_n with respect to ω is Anτ cos(nθ), whose squares sum to about A²τ²N³/6. The coupling to the unknown strength is negligible at large N. The bound is √6 σ/(AτN^(3/2)), so the spread from filter diagonalization is √(4/3) ≈ 1.15 times the bound. At 800 samples the computed constants are 2.84 to 2.86 and 2.45, close to √8 = 2.83 and √6 = 2.45.

For the three-line model with σ = 10⁻³ bohr², (4) predicts spreads of 2.0, 4.4 and 2.2×10⁻⁴ Ry from six samples. Forty samples reduce them to 2.6, 3.3 and 5.2×10⁻⁶ Ry. In 4000 random trials per length, the observed spreads agree within about 1.3%. At 40 samples the predicted spreads are still 26 to 48% above the Cramér–Rao bound, so the limiting ratio has not been reached. The improvement by factors of 42 to 134 exceeds (40/6)^(3/2) ≈ 17, because the isolated-line law does not apply to the six-sample record.

**Choosing the settings**

- **Sampling step.** Keep π/τ above the highest line with appreciable strength, with some margin. A much smaller step crowds the θ_k together and, at fixed N, raises the noise gain.
- **Record length.** Treat 2K samples as the noiseless minimum for fixing all K lines. Lines well separated from the rest can converge much earlier: three lines of unit strength at θ = 0.6, 0.9 and 1.2, beside 200 lines of strength 0.05 between 2 and 3, come out within about 2×10⁻⁹ in θ from 20 noiseless samples, although 2K = 406. Add at least one to check K, then lengthen the record until (4), evaluated with the recovered lines, gives the required error. The error falls overall, but that of a single line can rise from one length to the next, so compare several lengths.
- **Basis size.** Use M = N/2, or (N−1)/2 if the residual r is wanted.
- **Cutoff.** Place it in a visible gap of the U0 eigenvalues, above the noise estimate. Without a gap, these eigenvalues do not fix K.
- **Window.** Overlap neighbouring windows and discard edge solutions with large residuals.
- **Check.** Repeat with a longer record and, separately, with a smaller kick. If the error of the dipole itself stays the same, σ grows as 1/κ, so recompute the predicted standard deviation. Lines that move by several times that deviation need a closer look: they may be unresolved, the cutoff may admit noise directions, or the signal may not have form (1).

The numerical output below gives the main results with more digits.

Values computed for the example and the checks

```
Site energies: 0.0 0.4 0.7 1.0 Ry
Site positions: 0.0 2.0 -3.0 4.0 bohr
Hopping magnitude (site 0 to others), U: 0.2 0.2 Ry
Kick: 2.0e-05 1/bohr
Sampling step tau: 2.0 hbar/Ry
Six-sample duration: 12.0 hbar/Ry
Six-sample duration converted: 0.5805 fs
Frequency limit pi/tau: 1.570796 Ry
Ground-state site densities: 1.535109 0.294669 0.112654 0.057568 electrons
Kohn-Sham gaps: 0.522523 0.797939 1.087634 Ry
Samples s_1..s_6: 5.2778707 0.4946786 -1.8775807 -1.2775749 -1.3246240 1.2081450 bohr^2
Linear-response frequencies: 0.5588386 0.8197573 1.1041906 Ry
Recovered frequencies: 0.5588386 0.8197573 1.1041906 Ry
Recovered frequencies converted: 7.6034 11.1534 15.0233 eV
Linear-response strengths: 2.614986 1.827880 1.372942 bohr^2
Recovered strengths: 2.614986 1.827880 1.372942 bohr^2
Largest frequency error: 2.58e-09 Ry
Largest signal difference from linear response: 1.14e-08 bohr^2
Sine-transform peaks: 0.1828 0.6246 1.1127 1.4479 Ry
Largest line-to-peak distance: 0.1952 Ry
Eigenvalues of U0 for M=6: 8.73e+00 4.73e+00 2.92e+00 6.29e-09 1.53e-10 8.37e-11 bohr^2
Other spectrum, same five samples: 0.553897 0.799563 1.095166 Ry
Strengths of other spectrum: 2.491115 1.851627 1.471656 bohr^2
Sixth sample, original and other: 1.208145 1.373762 bohr^2
Noise sigma: 1.0e-03 bohr^2
Random trials per record length: 4000
Predicted std, 6 samples: 2.020e-04 4.402e-04 2.152e-04 Ry
Monte Carlo std, 6 samples: 2.044e-04 4.438e-04 2.140e-04 Ry
Predicted std, 40 samples: 2.554e-06 3.273e-06 5.166e-06 Ry
Monte Carlo std, 40 samples: 2.586e-06 3.258e-06 5.101e-06 Ry
Cramer-Rao std, 40 samples: 1.806e-06 2.607e-06 3.500e-06 Ry
Filter constants, 800 samples: 2.8550 2.8446 2.8597 (dimensionless)
Cramer-Rao constants, 800 samples: 2.4497 2.4495 2.4500 (dimensionless)
Spacing exponents, pair and triplet: -2.0000 -4.0000 (dimensionless)
Pair gain, A=1 bohr^2, tau=1, spacing 0.10 and 0.05 Ry: 82.87 331.53 Ry/bohr^2
Noise for pair std = spacing, same two cases: 1.21e-03 1.51e-04 bohr^2
40 lines, 80 samples, tau=1: largest error: 2.21e-13 Ry
Window record length: 401 samples
Window filters and retained eigenvalues: 11 8 (counts)
Window edges, tau=1: 1.20 1.60 Ry
True inner-window lines: 1.2883654 1.3831901 1.4432165 Ry
Largest inner-window error: 4.44e-16 Ry
Window eigenfrequencies: 1.13412 1.22356 1.28837 1.38319 1.44322 1.54213 1.59885 1.70022 Ry
Window residuals in cos(theta): 5.4e-06 4.4e-08 1.2e-08 1.8e-08 2.4e-08 2.4e-08 7.4e-08 7.7e-05 (dimensionless)
```
